# Midgap decay of metal-induced gap states, evaluated for GaN

## What a single band gets wrong

At a metal–semiconductor contact, metal states with energies in the semiconductor gap do not stop at the interface. They continue into the semiconductor as decaying tails, the metal-induced gap states. Charge in these tails, with its counter-charge in the metal, forms a dipole that enters the Schottky barrier. For a given tail charge and permittivity, and with the counter-charge taken to lie at the interface, the potential step is proportional to the mean depth of the charge, so the decay length matters.

A quick estimate treats the gap as a barrier below the conduction band. For the GaN parameters used below, it gives a midgap density decay length of 0.167 nm. Including the valence band gives 0.237 nm. For the same charge in a midgap tail, the first estimate therefore makes the dipole too small by a factor $\sqrt2$ within the smooth-envelope model. It also puts the strongest decay at the valence-band edge, where the decay should vanish because propagating states begin there.

## Stage 1: one band

Let the semiconductor fill $z>0$, with flat bands and a gap $E_g$. Energy $E$ is measured from midgap, so the band edges are at $\pm E_g/2$. The electron moves along $z$ with no transverse wavevector. Let $m$ be the effective mass at the conduction-band edge, not the free-electron mass $m_0$. The envelope $F$ obeys

$$-\frac{\hbar^2}{2m}\frac{d^2F}{dz^2}=\left(E-\frac{E_g}{2}\right)F .$$

Insert $F\propto e^{-\kappa z}$. The second derivative gives $\kappa^2F$, hence

$$\kappa_c^2=\frac{2m}{\hbar^2}\left(\frac{E_g}{2}-E\right).$$

The subscript marks the conduction-band estimate. The positive root is needed for a tail that stays finite as $z\to\infty$.

**Limits.** At $E=E_g/2$ the decay vanishes, as it should. At midgap $\kappa_c=\sqrt{mE_g}/\hbar$. At $E=-E_g/2$ the formula gives $\sqrt{2mE_g}/\hbar$ instead of zero. The missing ingredient is the valence band.

## Stage 2: two symmetric bands

Write the wavefunction near the band edges as

$$\psi(z)=F_c(z)u_c(z)+F_v(z)u_v(z),$$

where $u_c$ and $u_v$ are orthonormal band-edge Bloch functions. To first order in $k$, the momentum operator couples them. Let $P=\langle u_c|p_z|u_v\rangle/m_0$, a velocity made real and positive by a choice of phase. The model neglects diagonal terms linear in $k$ and, for now, all terms in $k^2$. Then

$$\begin{pmatrix}E_g/2&\hbar Pk\\ \hbar Pk&-E_g/2\end{pmatrix}
\begin{pmatrix}F_c\\F_v\end{pmatrix}
=E\begin{pmatrix}F_c\\F_v\end{pmatrix}.$$

A nonzero solution requires a vanishing determinant:

$$\left(\frac{E_g}{2}-E\right)\left(-\frac{E_g}{2}-E\right)-\hbar^2P^2k^2=0 .$$

The product of brackets is $E^2-E_g^2/4$, so

$$E^2=\frac{E_g^2}{4}+\hbar^2P^2k^2 .$$

To replace $P$ by the mass, expand the upper band at small real $k$:

$$E=\frac{E_g}{2}\sqrt{1+\frac{4\hbar^2P^2k^2}{E_g^2}}
\simeq\frac{E_g}{2}+\frac{\hbar^2P^2k^2}{E_g}.$$

The last term must equal $\hbar^2k^2/(2m)$. Therefore

$$P^2=\frac{E_g}{2m}.$$

The lower band is the mirror image and has a hole mass of the same size.

In real space $k$ stands for $-i\,d/dz$. Acting on $e^{-\kappa z}$ it gives $(-i)(-\kappa)=i\kappa$, so $k^2=-\kappa^2$. The dispersion relation becomes

$$E^2=\frac{E_g^2}{4}-\hbar^2P^2\kappa^2
=\frac{E_g^2}{4}-\frac{\hbar^2E_g}{2m}\kappa^2 ,$$

and solving for $\kappa^2$ gives

$$\kappa^2(E)=\frac{2m}{\hbar^2E_g}\left(\frac{E_g^2}{4}-E^2\right).$$

At $E=0$ the right side is $mE_g/(2\hbar^2)$. Hence

$$\boxed{\kappa_0=\frac{1}{\hbar}\sqrt{\frac{mE_g}{2}}},\qquad
\kappa(E)=\kappa_0\sqrt{1-\frac{4E^2}{E_g^2}} .$$

**Limits.** The decay now vanishes at both band edges and is strongest at midgap. Factoring $E_g^2/4-E^2$ connects the result with Stage 1:

$$\kappa^2=\kappa_c^2\left(\frac12+\frac{E}{E_g}\right).$$

Near the conduction edge the bracket tends to one and the one-band result returns. At midgap it is one half, which is the origin of the factor $\sqrt2$.

The dependence on the gap needs a stated comparison. At fixed $m$, $\kappa_0\propto\sqrt{E_g}$. At fixed coupling $P$, the mass itself is $E_g/(2P^2)$, and $\kappa_0=E_g/(2\hbar P)$ is proportional to the gap.

## From amplitude to density

The first row of the matrix equation, with $k=i\kappa$, reads

$$\left(\frac{E_g}{2}-E\right)F_c=-i\hbar P\kappa F_v .$$

Take squared magnitudes and use $\hbar^2P^2\kappa^2=(E_g/2-E)(E_g/2+E)$:

$$\frac{|F_c|^2}{|F_v|^2}
=\frac{\hbar^2P^2\kappa^2}{(E_g/2-E)^2}
=\frac{E_g/2+E}{E_g/2-E}.$$

The two terms on the right add up to $E_g$, so the conduction share is

$$\frac{|F_c|^2}{|F_c|^2+|F_v|^2}=\frac12+\frac{E}{E_g}.$$

This is the bracket found above. A midgap tail is half conduction-like and half valence-like.

For envelopes that vary slowly over a cell, orthogonality removes the cross term from the cell average, leaving $|F_c|^2+|F_v|^2$. Both parts fall as $e^{-2\kappa z}$. The density decay length at midgap is therefore

$$\delta=\frac{1}{2\kappa_0}=\frac{\hbar}{\sqrt{2mE_g}} .$$

It is half the amplitude decay length $1/\kappa_0$. It is also the mean depth of an exponential tail, since

$$\frac{\int_0^\infty z e^{-2\kappa_0z}dz}{\int_0^\infty e^{-2\kappa_0z}dz}
=\frac{1/(2\kappa_0)^2}{1/(2\kappa_0)}=\delta .$$

For a single evanescent Bloch wave the decay from cell to cell needs no slow envelope. Translation by a period $a$ multiplies the wave by a phase times $e^{-\kappa a}$, and the density at equivalent points by $e^{-2\kappa a}$.

## A junction that can be solved on a lattice

Consider a chain of period $a$ with alternating site energies $+\epsilon$ and $-\epsilon$ and hopping $t$. With amplitudes $A_n$ and $B_n$ on the two sites of cell $n$,

$$(E-\epsilon)A_n=t(B_n+B_{n-1}),\qquad
(E+\epsilon)B_n=t(A_n+A_{n+1}).$$

For a Bloch wave the product of the two hopping factors is $t^2(1+e^{-ika})(1+e^{ika})=4t^2\cos^2(ka/2)$, so

$$E^2=\epsilon^2+4t^2\cos^2\frac{ka}{2}.$$

The gap is $2\epsilon$, at $k=\pi/a$. Setting $k=\pi/a+k'$ turns the cosine squared into $\sin^2(k'a/2)$. At small $k'$ this gives $E^2\simeq\epsilon^2+t^2a^2k'^2$, the two-band form with $\hbar P=ta$. Setting $k'=i\kappa$ gives, at midgap,

$$\sinh\frac{\kappa a}{2}=\frac{\epsilon}{2t}=\frac{\kappa_0a}{2}.$$

Since $\sinh^{-1}x\simeq x-x^3/6$, the lattice lowers $\kappa$ by a relative amount of about $(\kappa_0a)^2/24$.

As a numerical test, this chain was joined to a semi-infinite metallic chain, with $\epsilon=0.1$ and $t=\hbar=a=1$. The computed bands gave a gap of 0.2000 and a mass of 0.1000, so the formula predicts $\kappa_0=\sqrt{0.1\times0.2/2}=0.1$. The injected density was followed from cell 10 to cell 60 at $E/E_g=0$, $0.25$ and $-0.3$. The largest deviation from $2\kappa(E)$ was $4.2\times10^{-4}$ relative to that prediction, the size expected from $(0.1)^2/24$.

Two contact hoppings, 1.0 and 0.4, were used, and both satisfied the same decay law. In this junction the contact changes the amplitude of the tail but not its decay constant. At the band edge the upper state lies entirely on the $+\epsilon$ sites, so these carry the conduction part. With the density on the two neighbouring $-\epsilon$ sites interpolated to the same depth by their geometric mean, the conduction share at midgap was 0.5000.

## Stage 3: unequal masses

Real bands are not mirror images. Add the same term $\alpha k^2$ to both diagonal elements. The band-edge expansions then give

$$\frac{\hbar^2}{2m_e}=\frac{\hbar^2P^2}{E_g}+\alpha,\qquad
\frac{\hbar^2}{2m_h}=\frac{\hbar^2P^2}{E_g}-\alpha .$$

The sign of $\alpha$ differs because an upward curvature makes the electron lighter and the hole heavier. Adding and subtracting the equations yields

$$P^2=\frac{E_g}{2\bar m},\quad
\bar m=\frac{2m_em_h}{m_e+m_h},\quad
\alpha=\frac{\hbar^2}{4}\left(\frac1{m_e}-\frac1{m_h}\right).$$

The common term shifts the energy, so with $k=i\kappa$

$$(E+\alpha\kappa^2)^2=\frac{E_g^2}{4}-\hbar^2P^2\kappa^2 .$$

The left side cannot be negative for real $E$ and $\kappa$. The largest decay constant is reached when both sides vanish:

$$\kappa_{\max}=\frac{E_g}{2\hbar P}=\frac1\hbar\sqrt{\frac{\bar mE_g}{2}},\qquad
E_b=-\alpha\kappa_{\max}^2 .$$

The formula survives with $\bar m$ in place of $m$, but the energy $E_b$ of strongest decay, the branch point, leaves midgap. Inserting $\alpha$ and $\kappa_{\max}$ gives

$$E_b=-\frac{E_g}{4}\,\frac{m_h-m_e}{m_h+m_e}.$$

**Limits.** Equal masses return $E_b=0$. For any positive masses $|E_b|<E_g/4$, so the branch point of the evanescent solution stays between the band edges. The $\alpha k^2$ term is meant for small $k$ only. For $\alpha\neq0$ the dispersion relation is quadratic in $k^2$, and between the band edges it has a second root with real $k$, a spurious propagating state. With $E_g=3.4$ eV, $m_e=0.20\,m_0$ and $m_h=0.15\,m_0$ this root lies at 25 to 29 nm$^{-1}$, far outside the range of the model. With $m_h=2.0\,m_0$ it comes down to 3 to 9 nm$^{-1}$, so for very unequal masses the result should not be trusted.

This stage was tested on the full one-dimensional Schrödinger equation with potential $A\cos(2\pi z/a)$, for $A=1$ and $2$ in units $\hbar=m_0=a=1$. Masses and gap came from the computed bands, and the decay constant from complex-wavevector solutions. The largest error of $\kappa_{\max}$ was $2.0\times10^{-5}$, relative to the formula. A difference of this size is expected from the finite wavevector step used to compute the masses, so it does not measure the accuracy of the formula itself. The branch-point shift agreed within 3 percent of its predicted value.

## Stage 4: transverse motion

If both sides share the same in-plane period, an ideal planar contact conserves the transverse wavevector $\mathbf q$. For an isotropic extension, couple one s-like conduction band to three p-like valence bands with the same $P$:

$$\left(E+\frac{E_g}{2}\right)F_j=\hbar Pk_jF_s,\qquad
\left(E-\frac{E_g}{2}\right)F_s=\hbar P\sum_jk_jF_j .$$

Multiply the second equation by $E+E_g/2$ and insert the first. For $F_s\neq0$,

$$E^2-\frac{E_g^2}{4}=\hbar^2P^2\sum_jk_j^2
=\hbar^2P^2(q^2-\kappa_q^2).$$

Comparison with the result for $q=0$ gives

$$\kappa_q^2=\kappa^2(E)+q^2 .$$

Normal incidence thus has the slowest decay. To see how much the other directions matter, give every $\mathbf q$ equal weight at midgap. The density is then proportional to

$$N(z)=\int_0^\infty q\,e^{-2z\kappa_q}\,dq
=\int_{\kappa_0}^\infty\kappa e^{-2z\kappa}\,d\kappa ,$$

because $q\,dq=\kappa_q\,d\kappa_q$. Integration by parts gives

$$N(z)=e^{-2\kappa_0z}\left(\frac{\kappa_0}{2z}+\frac1{4z^2}\right).$$

The local decay length $\delta_{\rm loc}$ follows from the logarithmic derivative:

$$\frac1{\delta_{\rm loc}}=-\frac{d\ln N}{dz}
=2\kappa_0+\frac{2(1+\kappa_0z)}{z(1+2\kappa_0z)} .$$

**Limits.** Far from the metal the last term tends to $1/z$ and disappears, so $\delta_{\rm loc}\to\delta$. As $z\to0$ the last term diverges as $2/z$, so $\delta_{\rm loc}\to0$. This reflects the unlimited range of $q$; a real metal supplies a finite range with unequal weights.

## GaN along the c axis

Take $E_g=3.40$ eV and $m=0.20\,m_0$, rough typical values. The coupling is

$$\hbar P=\hbar\sqrt{\frac{E_g}{2m}}=0.805\ \text{eV nm}.$$

The decay constant and density length follow:

$$\kappa_0=\frac{E_g}{2\hbar P}
=\frac{3.40\ \text{eV}}{2\times0.805\ \text{eV nm}}
\simeq2.11\ \text{nm}^{-1},$$

$$\delta=\frac1{2\times2.112\ \text{nm}^{-1}}=0.237\ \text{nm}=2.37\ \text{Å}.$$

The amplitude decay length is 0.473 nm. At normal incidence the density falls to one percent after $\delta\ln100=1.09$ nm. The one-band constant would be 2.987 nm$^{-1}$, larger by a factor of 1.4142.

Several neglected effects can now be sized, changing one setting at a time.

- **Hole mass.** A coupled hole mass of roughly $0.15\,m_0$ gives $\bar m=0.171\,m_0$ and a density length of 0.256 nm at the branch point, which moves to 0.121 eV above midgap. A heavy-hole band of roughly $2.0\,m_0$, uncoupled at $q=0$, can be continued to midgap as a single band. Its formal length is 0.053 nm, which suggests that this channel dies out much sooner, although a parabolic band is not reliable so far from its edge.
- **Fermi level.** For an electron barrier of roughly 1.0 eV, the Fermi level lies $1.70-1.00=0.70$ eV above midgap. The density length there is 0.260 nm and the conduction share is 0.706.
- **Transverse wavevectors.** With equal weights, the local length is 0.146 nm at a depth of 0.5 nm and 0.209 nm at 2.0 nm. The first value is 38 percent below $\delta$.
- **Lattice period.** With a period of roughly 0.52 nm, the alternating chain gives 0.248 nm. This overstates the effect of discreteness: the c period of GaN holds two Ga–N bilayers, while the chain has one pair of sites per period. Halving the period in the same formula gives 0.240 nm. Either way this is a lattice model, not a GaN band calculation.
- **Field.** At 3.0 MV/cm, a field of the order of breakdown in GaN, the potential energy changes by 0.071 eV over $\delta$. Such a shift from midgap changes $\kappa$ by only $-0.09$ percent, because $\kappa(E)$ has a flat maximum there. Away from midgap the change is of first order in the shift: at 0.70 eV above midgap it is about 2 percent. The mean depth responds more strongly: the field acts along the whole tail, and it also changes the mixture of the two bands with depth. Take a state 0.70 eV above midgap at the interface and solve the two-band equation with this constant field. If the bands bend up into the semiconductor, the mean depth is roughly 5 percent smaller. If they bend down, the state reaches the conduction band at a depth of 3.3 nm and propagates beyond it, so a mean depth needs a cutoff. Counting only the tail up to that point, with an outgoing wave beyond it, the mean depth is roughly 13 percent larger; standing waves of various phases beyond the turning point give about 11 to 15 percent.
- **Temperature.** A gap narrowing of roughly 0.10 eV, representing operation near 500 K, gives 0.240 nm at fixed mass.

The gap and electron mass are typical of GaN, and the barrier is of the size met in its Schottky contacts. Real contacts break the assumption of purely normal incidence, and among the effects sized here for the coupled bands this moves the number furthest: from 0.237 to 0.146 nm at 0.5 nm depth, if all transverse wavevectors have equal weight. The calculated $\delta$ is also shorter than a lattice period, so the envelope description is at its limit. On this scale the mean depth of the charge, unlike its decay length, also depends on where the interface cuts the unit cell. Interface bonding, defects and interlayers are absent. For a Fermi level between midgap and 0.70 eV above it, a value of 0.2 to 0.3 nm is therefore a scale for the decay length at normal incidence; closer to a band edge the tail is longer. It is not a prediction of the full charge profile or the barrier height. The numerical output below lists the main values.

## Numbers as computed

```
chain: gap = 0.2000, mass = 0.1000 (model units)
chain: largest relative error of decay rate = 4.2e-04
chain: conduction share at midgap = 0.5000
cosine potential: largest relative error = 2.0e-05
GaN input gap (rough) = 3.40 eV
GaN input effective mass (rough) = 0.20 m0
interband coupling hbar*P = 0.805 eV nm
midgap amplitude decay constant = 2.112 1/nm
midgap amplitude decay constant = 2.112e+09 1/m
midgap amplitude decay length = 0.473 nm
midgap density decay length = 0.237 nm
midgap density decay length = 2.37 angstrom
depth where density is 1 percent = 1.09 nm
one-band decay constant at midgap = 2.987 1/nm
one-band density decay length = 0.167 nm
one-band / two-band decay constant = 1.4142
coupled hole mass input (rough) = 0.15 m0
mean mass for unequal bands = 0.171 m0
unequal masses: density length = 0.256 nm
unequal masses: branch-point energy = +0.121 eV
heavy-hole mass input (rough) = 2.0 m0
heavy-hole channel: density length = 0.053 nm
barrier input (rough) = 1.00 eV
Fermi level above midgap = 0.70 eV
at Fermi level: density length = 0.260 nm
at Fermi level: conduction share = 0.706
all q, depth 0.5 nm: local density length = 0.146 nm
all q, depth 2.0 nm: local density length = 0.209 nm
lattice period input (rough) = 0.52 nm
lattice chain: density length = 0.248 nm
field input = 3.0 MV/cm
potential drop over density length = 0.071 eV
change of kappa from this drop = -0.09 percent
gap narrowing input, about 500 K (rough) = 0.10 eV
narrowed gap: density length = 0.240 nm
```
